# Ranking post-CCSD(T) terms from the (T) share of atomization energies

## Problem

For H2O, N2, F2 and O3, find the percentage of the atomization energy that comes from the perturbative triples correction (T). Use the result to rank the expected importance of what CCSD(T) leaves out.

The basis is cc-pVDZ. The geometries are fixed, rounded near-equilibrium ones: O–H 0.96 Å and 104.5° in H2O, 1.10 Å in N2, 1.41 Å in F2, O–O 1.28 Å and 117° in O3. The 1s cores of N, O and F are not correlated. Molecules start from a restricted Hartree–Fock (HF) determinant, atoms from an unrestricted one. Zero-point, relativistic and core-correlation energies are left out.

For a method X, the total atomization energy of a molecule M is

\[
\mathrm{TAE}[X]=\sum_{A}E_X(A)-E_X(M),
\]

which is positive when M lies below its separated atoms. With

\[
\Delta_T=\mathrm{TAE}[\mathrm{CCSD(T)}]-\mathrm{TAE}[\mathrm{CCSD}],
\]

the requested percentage is

\[
P=100\,\frac{\Delta_T}{\mathrm{TAE}[\mathrm{CCSD(T)}]} .
\]

## A tempting solution

The computed energies, in kcal/mol, are:

| | HF | CCSD | CCSD(T) | \(\Delta_T\) | \(P\) (%) |
|---|---:|---:|---:|---:|---:|
| H2O | 148.05 | 207.26 | 208.70 | 1.44 | 0.69 |
| N2 | 107.66 | 193.17 | 199.87 | 6.70 | 3.35 |
| F2 | −40.55 | 21.98 | 26.51 | 4.53 | 17.08 |
| O3 | −71.49 | 93.00 | 112.83 | 19.84 | 17.58 |

For N2, for example, \(P=100\times6.70/199.87=3.35\).

One now argues as follows. The larger the share of (T), the larger the terms beyond it. The missing energy therefore follows the order O3 > F2 > N2 > H2O. It is about equal in O3 and F2, and in F2 it is about \(17.08/3.35=5.1\) times that in N2.

The percentages are right. The conclusion about the missing energy does not follow from them.

## Where the argument fails

Let \(\delta\) be the correction that full configuration interaction (FCI), the exact solution in the chosen orbital space, would add to the CCSD(T) atomization energy. Write it as \(\delta=r\,\Delta_T\), which defines a number \(r\) for each molecule. Dividing by the atomization energy gives

\[
\frac{\delta}{\mathrm{TAE}[\mathrm{CCSD(T)}]}
=r\,\frac{\Delta_T}{\mathrm{TAE}[\mathrm{CCSD(T)}]}
=\frac{rP}{100}.
\]

Two assumptions were hidden. The first is that \(r\) is the same for all four molecules. The second is that a ranking of the relative correction is also a ranking of \(\delta\) itself. The second fails even if the first is granted: with a common \(r\), the ratio of \(\delta\) in F2 to that in N2 would be \(4.53/6.70=0.68\), not 5.1, and O3 would exceed F2 by a factor \(19.84/4.53=4.4\), not 1.03.

To see why F2 has such a large \(P\), let \(C=\mathrm{TAE}[\mathrm{CCSD(T)}]-\mathrm{TAE}[\mathrm{HF}]\) be the correlation part of the binding. Multiplying and dividing by \(C\),

\[
\frac{P}{100}=\frac{\Delta_T}{C}\times\frac{C}{\mathrm{TAE}[\mathrm{CCSD(T)}]} .
\]

For F2, \(C=26.51+40.55=67.06\) kcal/mol, so the factors are \(4.53/67.06=0.068\) and \(67.06/26.51=2.53\). For N2, \(C=199.87-107.66=92.21\) kcal/mol, and they are \(0.073\) and \(0.46\). In this basis, triples supply nearly the same fraction of the correlation binding in both molecules. The high \(P\) of F2 comes from the second factor: restricted HF places the molecule above its atoms, and correlation must first cancel that deficit. In O3 the factors are \(19.84/184.32=0.108\) and \(184.32/112.83=1.63\): there is again a deficit, and triples also supply a larger fraction of the correlation binding. Part of such a deficit can come from the restriction itself, because the atoms are treated without it. The second factor therefore describes the chosen HF starting point as well as the molecule.

In the limit \(\mathrm{TAE}\to0\) at fixed \(\Delta_T\), \(P\) diverges although no energy has become large. In a two-electron molecule such as H2, triple excitations do not exist and CCSD already equals FCI, so \(\Delta_T\) and \(\delta\) both vanish.

## The right solution

### What (T) contains

Let \(i,j,k\) label occupied and \(a,b,c\) virtual spin orbitals, with real orbitals and orbital energies \(\varepsilon\). CCSD supplies the amplitudes \(t_i^a\) and \(t_{ij}^{ab}\) of the single and double excitation operators \(T_1\) and \(T_2\). The connected triples \(T_3\) are estimated from their leading-order equation. There the diagonal Fock operator contributes \((\varepsilon_a+\varepsilon_b+\varepsilon_c-\varepsilon_i-\varepsilon_j-\varepsilon_k)\,t_{ijk}^{abc}\), and the electron repulsion acting on the doubles contributes a source \(W_c\). Their sum must vanish, so

\[
t_{ijk}^{abc}=\frac{W_c}{D},\qquad
D=\varepsilon_i+\varepsilon_j+\varepsilon_k-\varepsilon_a-\varepsilon_b-\varepsilon_c<0 .
\]

The source is

\[
W_c=\mathcal P(i/jk)\,\mathcal P(a/bc)\Big[\sum_e t_{jk}^{ae}\langle ei\|bc\rangle-\sum_m t_{im}^{bc}\langle ma\|jk\rangle\Big],
\]

where \(e\) is virtual, \(m\) is occupied, \(\langle pq\|rs\rangle=\langle pq|rs\rangle-\langle pq|sr\rangle\), and \(\mathcal P(i/jk)f(ijk)=f(ijk)-f(jik)-f(kji)\) restores antisymmetry. The two terms are the two ways in which one interaction turns a double excitation into a triple: one electron of the pair, or one hole, scatters while creating a new electron–hole pair.

The triples change the energy by coupling back to the doubles and singles. (T) takes the transposed CCSD amplitudes for this return step. The doubles then give the factor \(W_c\) again, and the singles give

\[
W_d=\mathcal P(i/jk)\,\mathcal P(a/bc)\,t_i^a\langle jk\|bc\rangle .
\]

Unrestricted sums count each triple excitation \(3!\times3!=36\) times, hence

\[
E_{(T)}=\frac1{36}\sum_{ijkabc}\frac{W_c\,(W_c+W_d)}{D}.
\]

The \(W_c^2\) part is negative because \(D<0\); the cross term has no fixed sign. This sum, evaluated explicitly for H2O, gives \(-0.00304659\) hartree and agrees with a separate closed-shell evaluation. That is \(-1.91\) kcal/mol for the molecule. The oxygen atom has its own triples energy, which is why \(\Delta_T\) is only 1.44 kcal/mol.

Four things are missing: the coupling of the triples to one another together with the readjustment of the singles and doubles amplitudes to them, the source terms of the triples equation that contain products of singles and doubles amplitudes, whatever the simplified return step leaves out, and connected quadruple and higher excitations. The first contains the triples amplitudes, so it can grow with them, but its size is not computed here. Large triples amplitudes also signal a strong source \(W_c\) or a small \(|D|\), conditions that can favour higher excitations too. This is a reason for concern, not a formula for \(\delta\). Nothing in this derivation fixes the relative signs of the missing pieces, so a small net \(\delta\) would not by itself show that each is small.

### A direct look at the remainder

Define the residual \(R=E_{\mathrm{CCSD(T)}}-E_{\mathrm{FCI}}\) for any one system. Inserting \(E_{\mathrm{FCI}}=E_{\mathrm{CCSD(T)}}-R\) into the definition of the atomization energy gives

\[
\delta=\mathrm{TAE}[\mathrm{FCI}]-\mathrm{TAE}[\mathrm{CCSD(T)}]
=R(M)-\sum_A R(A).
\]

For the atoms, FCI is feasible in the full cc-pVDZ basis. The CCSD(T) energies lie above it by 0.031, 0.072 and 0.101 kcal/mol for N, O and F. These differences are not pure residuals: CCSD(T) freezes the 1s orbitals of an unrestricted HF solution, FCI the 1s orbital of a restricted open-shell one, and this mismatch can exceed the differences themselves: for N, with the same unrestricted core frozen in both methods, the residual is 0.108 kcal/mol. They indicate only that the atomic residuals are small, of the order of 0.1 kcal/mol. For hydrogen \(R=0\), since it has one electron.

For the molecules, both methods were applied in the same small orbital window. The 1s-like and 2s-like orbitals are frozen, and the remaining electrons are correlated using the five virtual natural orbitals of second-order perturbation theory with the highest occupations. Energies are in kcal/mol:

| | \(\lvert E_{(T)}\rvert\) in window | \(R\) in window | \(R/\lvert E_{(T)}\rvert\) |
|---|---:|---:|---:|
| H2O | 0.078 | 0.191 | 2.4 |
| N2 | 0.537 | 0.803 | 1.5 |
| F2 | 0.685 | 0.674 | 0.98 |
| O3 | 6.820 | 1.919 | 0.28 |

The last column tests an analogue of the first hidden assumption, for the molecules alone and within these windows. There it fails: the ratio of remainder to triples varies by almost a factor of nine. Much of this spread belongs to the small window. With 10, 11 and 8 virtual orbitals for H2O, N2 and F2, the ratios fall to 0.47, 0.18 and 0.47: the remainder no longer exceeds the triples energy, as it did for H2O and N2 with five orbitals, although the ratio still differs between N2 and F2. The ratios are therefore not converged, they need not carry over to the full basis, and they are not values of \(r\): the H2O window holds only 0.078 of the molecule's 1.91 kcal/mol of triples energy. O3 nevertheless has the largest residual, as its large \(\Delta_T\) suggested.

These residuals are not values of \(\delta\). The windows omit most of the virtual space, and the atomic residuals, computed in another space, cannot be subtracted from them. Nor are the windows equally complete: the first orbital dropped in O3 has occupation 0.0081, more than the last one kept in N2, 0.0043.

### Two rankings

**Relative to the binding energy.** The diagnostic gives

\[
\{\mathrm{O_3},\mathrm{F_2}\}>\mathrm{N_2}>\mathrm{H_2O}.
\]

As a rough cross-check, the window residuals divided by the CCSD(T) atomization energies are 1.7% for O3, 2.5% for F2, 0.40% for N2 and 0.09% for H2O. The grouping is the same, but the order within the leading pair is reversed. A difference between 17.6 and 17.1 in \(P\) cannot settle that order.

**In energy units.** The order of \(\Delta_T\) is O3 > N2 > F2 > H2O, and the residuals in the five-orbital windows have the same order. O3 is the clear first candidate for a higher-level calculation, and H2O is expected to need it least. N2 and F2 lie between them. Their residuals, 0.80 and 0.67 kcal/mol, change order when the windows are enlarged, to 0.52 for N2 with 11 virtual orbitals and 0.70 for F2 with 8, so they cannot decide which has the larger \(\delta\).

The purpose of the calculation selects the ranking. An error of 1 kcal/mol is \(100/26.51=3.8\%\) of the F2 atomization energy but 0.5% of that of N2. If the tolerance is a fixed energy, this evidence does not separate F2 from N2; if it is a fixed percentage, F2 is the more worrying of the two.

### How far the basis matters

In the smaller 6-31G basis, which lacks polarization functions, \(P\) is 0.23 for H2O, 2.76 for N2, 16.93 for F2 and 29.34 for O3. The grouping survives, but the near-equality of F2 and O3 does not.

The change in O3 comes mainly from the denominator. From cc-pVDZ to 6-31G, \(\Delta_T\) falls from 19.84 to 16.08 kcal/mol, a factor 0.81, while the atomization energy falls from 112.83 to 54.79 kcal/mol, a factor 0.49. Hence \(P\) grows by \(0.81/0.49\approx1.7\). In F2 the two quantities fall by nearly the same factor, 0.62 and 0.63, so \(P\) hardly moves although the atomization energy drops from 26.51 to 16.67 kcal/mol. A stable \(P\) is therefore no evidence of a converged energy.

The two bases give very different atomization energies and no larger basis was used, so the percentages should be read as classes rather than precise molecular constants. The numerical output below gives the values for the two bases and the five-orbital windows.

## Table of computed values

```
H2O geometry: OH 0.96 angstrom, angle 104.5 degree
N2 bond 1.10 angstrom; F2 bond 1.41 angstrom
O3 geometry: OO 1.28 angstrom, angle 117.0 degree
1 hartree = 627.5095 kcal/mol
cc-pVDZ atomization energies in kcal/mol; P in percent
molecule       HF     CCSD  CCSD(T)  (T) part        P
H2O        148.05   207.26   208.70      1.44     0.69
N2         107.66   193.17   199.87      6.70     3.35
F2         -40.55    21.98    26.51      4.53    17.08
O3         -71.49    93.00   112.83     19.84    17.58
6-31G: CCSD(T) atomization energy, (T) part in kcal/mol; P in percent
H2O        178.62     0.41     0.23
N2         165.33     4.57     2.76
F2          16.67     2.82    16.93
O3          54.79    16.08    29.34
Ranking by P: O3 > F2 > N2 > H2O
Ranking by (T) part: O3 > N2 > F2 > H2O
Window: electrons, orbitals; (T) energy and residual in kcal/mol
H2O        6   8    -0.078     0.191
N2         6   8    -0.537     0.803
F2        10  10    -0.685     0.674
O3        12  11    -6.820     1.919
Natural occupations in electrons: last kept, first dropped
H2O      0.00445 0.00414
N2       0.00434 0.00378
F2       0.00968 0.00425
O3       0.01269 0.00810
Ranking by absolute window residual: O3 > N2 > F2 > H2O
Atomic residual E[CCSD(T)] - E[FCI], full basis, in kcal/mol
N           0.031
O           0.072
F           0.101
H2O (T) energy, library:      -0.00304659 hartree
H2O (T) energy, explicit sum: -0.00304659 hartree
Largest additivity error for two N: 7.7e-09 hartree
```
